# Square-Root Growth of a Stress Void in a Confined Metal Line: a program that tests the result

```python
"""Void growth by stress diffusion in a confined, current-free metal line.

Result under test: a line with uniform initial tension sigma0 and a void at
x = 0 loses atoms from the void surface into the line, and
    V/A = 2 (sigma0/B) sqrt(kappa t/pi),  kappa = D B Omega/(k T),
until the reflection from the blocked end x = L returns to the void.
V: void volume, A: line cross-section, B: effective confined modulus,
D: effective atomic diffusivity, Omega: atomic volume, T: temperature.
The direct calculation counts atoms in cells and never uses kappa.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcx

# Rough typical values for a copper line in silicon oxide.
line_length = 50e-6
width = 200e-9
thickness = 300e-9
temperature = 473.0
tension = 250e6
modulus = 30e9
diffusivity = 1e-18
atomic_volume = 1.18e-29
surface_energy = 1.7
activation_energy = 0.9 * charge
vacancy_energy = 1.3 * charge
stress_free_temperature = 623.0
use_temperature = 378.0
hour = 3600.0
year = 365.25 * 24 * hour

thermal = boltzmann * temperature
kappa = diffusivity * modulus * atomic_volume / thermal
strain = tension / modulus
area = width * thickness
final_length = strain * line_length


def count_atoms(times, length=line_length, cells=400, bulk=modulus,
                void_stress=0.0, entry=0.0, activation_volume=0.0):
    """Void length V/A from atom counting, and final stress profile."""
    dx = length / cells

    def current(stress_left, stress_right, filling, distance):
        mean_stress = 0.5 * (stress_left + stress_right)
        mobility = diffusivity / thermal * np.exp(
            activation_volume * mean_stress / thermal)
        potential_drop = atomic_volume * (stress_right - stress_left)
        return mobility * filling * potential_drop / distance

    def rate(time, state):
        filling = state[1:]
        stress = -bulk * np.log(filling)
        flow = np.zeros(cells + 1)
        flow[1:-1] = current(stress[:-1], stress[1:],
                             0.5 * (filling[:-1] + filling[1:]), dx)
        edge_filling = 0.5 * (filling[0] + np.exp(-void_stress / bulk))
        flow[0] = current(void_stress, stress[0], edge_filling,
                          0.5 * dx + entry)
        change = np.empty(cells + 1)
        change[0] = flow[0] / dx
        change[1:] = (flow[:-1] - flow[1:]) / dx
        return change

    start = np.full(cells + 1, np.exp(-tension / bulk))
    start[0] = 0.0
    answer = solve_ivp(rate, (0.0, times[-1]), start, method="LSODA",
                       t_eval=times, rtol=1e-8, atol=1e-10,
                       lband=1, uband=1)
    assert answer.success
    positions = (np.arange(cells) + 0.5) * dx
    return answer.y[0] * dx, positions, -bulk * np.log(answer.y[1:, -1])


def ierfc(z):
    return np.exp(-z * z) / np.sqrt(np.pi) - z * erfc(z)


def image_fraction(tau):
    """V/V_final from reflected waves; tau = kappa t/L^2."""
    n = np.arange(1, 80)
    waves = np.sum((-1.0) ** n * ierfc(n / np.sqrt(tau)))
    return 2 * np.sqrt(tau) * (1 / np.sqrt(np.pi) + 2 * waves)


def mode_fraction(tau):
    """V/V_final from the decaying standing waves of the line."""
    odd = 2 * np.arange(4000) + 1
    return 1 - np.sum(8 / (odd * np.pi) ** 2
                      * np.exp(-(odd * np.pi / 2) ** 2 * tau))


def root_law(time):
    return 2 * strain * np.sqrt(kappa * time / np.pi)


def entry_law(time, entry):
    ratio = np.sqrt(kappa * time) / entry
    return root_law(time) - strain * entry * (1 - erfcx(ratio))


# Main result: atom counting against both series and the early law.
hours = np.array([10.0, 100.0, 1000.0, 10000.0, 100000.0])
times = hours * hour
taus = kappa * times / line_length**2
counted, _, _ = count_atoms(times)
images = final_length * np.array([image_fraction(v) for v in taus])
modes = final_length * np.array([mode_fraction(v) for v in taus])
# Logarithmic confinement law lowers the volume by about strain/2.
finite_strain = (1 - np.exp(-strain)) / strain
assert np.allclose(images, modes, rtol=1e-4)
assert np.allclose(counted, images * finite_strain, rtol=3e-3)
assert np.allclose(counted[:3], root_law(times[:3]), rtol=1e-2)
slopes = np.diff(np.log(counted)) / np.diff(np.log(times))
assert np.all(abs(slopes[:2] - 0.5) < 3e-3)
assert slopes[-1] < 0.1

# The bound on the error of the early law.
for tau in (0.1, 0.3, 0.6, 1.0):
    early = 2 * np.sqrt(tau / np.pi)
    error = 1 - mode_fraction(tau) / early
    bound = 2 * np.sqrt(np.pi) * ierfc(1 / np.sqrt(tau))
    assert -1e-4 < error < bound + 1e-4

# Stress profile at 1000 h: plain error function on the void's half,
# first reflection from the blocked end included on the whole line.
short, place, profile = count_atoms(times[:3])
spread = np.sqrt(kappa * times[2])
plain = tension * erf(place / (2 * spread))
reflected = plain - tension * erfc((2 * line_length - place) / (2 * spread))
near_void = place < line_length / 2
assert np.max(abs(profile - plain)[near_void]) < 5e-3 * tension
assert np.max(abs(profile - reflected)) < 5e-3 * tension

# The void does not yet feel the far end at 1000 h, but does at 10000 h.
double, _, _ = count_atoms(times[:4], length=2 * line_length, cells=800)
assert abs(double[2] / counted[2] - 1) < 1e-3
assert double[3] / counted[3] > 1.05

# At fixed tension, a four times stiffer confinement halves the void.
stiff, _, _ = count_atoms(times[:2], bulk=4 * modulus)
assert abs(stiff[1] / counted[1] - 0.5) < 5e-3

# Constant tension at the curved void surface.
void_stress = 2 * surface_energy / (width / 2)
curved, _, _ = count_atoms(times[:3], void_stress=void_stress)
curvature_change = -void_stress / tension
assert abs(curved[2] / counted[2] - 1 - curvature_change) < 5e-3

# Entry resistance: general formula and linear first growth.
test_entry = 2e-6
resisted, _, _ = count_atoms(times[:3], entry=test_entry)
assert np.allclose(resisted, entry_law(times[:3], test_entry), rtol=1.5e-2)
slow, _, _ = count_atoms(times[:2], entry=20e-6)
linear_slope = np.log(slow[1] / slow[0]) / np.log(times[1] / times[0])
assert linear_slope > 0.93
entry_change = entry_law(times[2], width) / root_law(times[2]) - 1


# Receding void edge: s = 2 lam sqrt(kappa t).
def edge_parameter(ratio):
    return brentq(lambda lam: np.sqrt(np.pi) * lam * erfcx(lam) - ratio,
                  0.0, 2.0, xtol=1e-14)


test_ratio = 0.2
lam = edge_parameter(test_ratio)
gained = quad(lambda z: test_ratio * erfc(z) / erfc(lam), lam, 10)[0]
assert abs(gained - lam * (1 - test_ratio)) < 1e-8
edge_change = edge_parameter(strain) * np.sqrt(np.pi) / strain - 1

# Diffusivity D exp(Omega sigma/kT): similarity solution by shooting.
exponent = atomic_volume * tension / thermal


def far_stress(initial_flux):
    def slope(eta, state):
        gradient = state[1] * np.exp(-exponent * state[0])
        return [gradient, -0.5 * eta * gradient]
    return solve_ivp(slope, (0, 14), [0, initial_flux],
                     rtol=1e-9, atol=1e-11).y[0, -1]


reduced_flux = brentq(lambda q: far_stress(q) - 1, 0.3, 1.5)
diffusivity_factor = reduced_flux * np.sqrt(np.pi)
fast, _, _ = count_atoms(times[:3], activation_volume=atomic_volume)
fast_slope = np.log(fast[2] / fast[1]) / np.log(times[2] / times[1])
assert abs(fast_slope - 0.5) < 3e-3
assert abs(fast[2] / root_law(times[2]) / diffusivity_factor - 1) < 1e-2

# End of the early law and time for void length to equal line width.
tau_limit = brentq(lambda v: 2 * np.sqrt(v / np.pi)
                   / image_fraction(v) - 1.01, 0.1, 1.0)
time_limit = tau_limit * line_length**2 / kappa
width_time = np.pi / (4 * kappa) * (width / strain) ** 2
assert abs(final_length * mode_fraction(
    kappa * width_time / line_length**2) / width - 1) < 1e-2

# Vacancy storage compared with storage by elastic confinement.
vacancy_ratio = np.exp(-vacancy_energy / thermal + exponent) \
    * modulus * atomic_volume / thermal
assert vacancy_ratio < 1e-6

# Estimate for the temperature of use.
use_tension = tension * (stress_free_temperature - use_temperature) \
    / (stress_free_temperature - temperature)
use_diffusivity = diffusivity * np.exp(-activation_energy / boltzmann
                                      * (1 / use_temperature
                                         - 1 / temperature))
use_kappa = use_diffusivity * modulus * atomic_volume \
    / (boltzmann * use_temperature)
use_tau = use_kappa * 10 * year / line_length**2
use_void = use_tension / modulus * line_length * image_fraction(use_tau)

print(f"line length: {line_length*1e6:.0f} um")
print(f"line width: {width*1e9:.0f} nm")
print(f"line thickness: {thickness*1e9:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"initial tension: {tension/1e6:.0f} MPa")
print(f"effective modulus B: {modulus/1e9:.0f} GPa")
print(f"atomic diffusivity D: {diffusivity*1e4:.1e} cm2/s")
print(f"atomic volume: {atomic_volume*1e27:.4f} nm3")
print(f"thermal energy kT: {thermal/charge:.5f} eV")
print(f"sigma0/B: {strain:.5f}")
print(f"stress diffusivity kappa: {kappa*1e4:.3e} cm2/s")
print(f"L^2/kappa: {line_length**2/kappa/hour:.0f} h")
print(f"width^2/kappa: {width**2/kappa/hour:.3f} h")
print(f"sqrt(kappa t) at 1000 h: {spread*1e6:.2f} um")
print(f"final void length: {final_length*1e9:.1f} nm")
print("void length in nm: time, root law, series, atom count")
for h, t, exact, atom in zip(hours, times, images, counted):
    print(f"  {h:.0f} h: {root_law(t)*1e9:.2f}, "
          f"{exact*1e9:.2f}, {atom*1e9:.2f}")
print(f"void volume at 1000 h, root law: "
      f"{root_law(times[2])*area*1e18:.5f} um3")
print("growth exponents between these times (atom count): "
      + ", ".join(f"{v:.4f}" for v in slopes))
print(f"stress at 10 um, 1000 h, erf profile: "
      f"{tension*erf(10e-6/(2*spread))/1e6:.1f} MPa")
print(f"same stress, atom count: "
      f"{np.interp(10e-6, place, profile)/1e6:.1f} MPa")
print("stress in last cell, 1000 h (erf, with reflection, atom count): "
      f"{plain[-1]/1e6:.1f}, {reflected[-1]/1e6:.1f}, "
      f"{profile[-1]/1e6:.1f} MPa")
print(f"root law 1% too high at kappa t/L^2: {tau_limit:.4f}")
print(f"root law 1% too high at: {time_limit/hour:.0f} h")
print(f"fraction of final volume then: {image_fraction(tau_limit):.4f}")
print(f"void length equals line width at: {width_time/hour:.0f} h")
print(f"void length ratio for 4 times B, 100 h: {stiff[1]/counted[1]:.4f}")
print(f"surface energy (rough): {surface_energy:.1f} J/m2")
print(f"void-surface tension, r = width/2: {void_stress/1e6:.1f} MPa")
print(f"volume change from it: {100*curvature_change:.1f} %")
print(f"entry resistance, l = width, at 1000 h: {100*entry_change:.2f} %")
print(f"first growth exponent, l = 20 um, 10-100 h: {linear_slope:.3f}")
print(f"instant elastic opening, order: {strain*width*1e9:.2f} nm")
print(f"receding void edge: {100*edge_change:+.2f} %")
print(f"Omega sigma0/(kT): {exponent:.4f}")
print(f"stress-dependent D, volume factor: {diffusivity_factor:.4f}")
print(f"stress-dependent D, growth exponent: {fast_slope:.4f}")
print(f"vacancy formation energy (rough): {vacancy_energy/charge:.1f} eV")
print(f"vacancy/elastic storage ratio: {vacancy_ratio:.1e}")
print(f"activation energy (rough): {activation_energy/charge:.1f} eV")
print(f"stress-free temperature (rough): {stress_free_temperature:.0f} K")
print(f"temperature of use: {use_temperature:.0f} K")
print(f"tension at use: {use_tension/1e6:.0f} MPa")
print(f"kappa at use: {use_kappa*1e4:.2e} cm2/s")
print(f"void length after 10 years of use: {use_void*1e9:.0f} nm")
print("every check passed")
```

Running it gives:

```
line length: 50 um
line width: 200 nm
line thickness: 300 nm
temperature: 473 K
initial tension: 250 MPa
effective modulus B: 30 GPa
atomic diffusivity D: 1.0e-14 cm2/s
atomic volume: 0.0118 nm3
thermal energy kT: 0.04076 eV
sigma0/B: 0.00833
stress diffusivity kappa: 5.421e-13 cm2/s
L^2/kappa: 12811 h
width^2/kappa: 0.205 h
sqrt(kappa t) at 1000 h: 13.97 um
final void length: 416.7 nm
void length in nm: time, root law, series, atom count
  10 h: 13.14, 13.14, 13.07
  100 h: 41.54, 41.54, 41.36
  1000 h: 131.36, 131.36, 130.81
  10000 h: 415.39, 367.45, 365.92
  100000 h: 1313.57, 416.67, 414.94
void volume at 1000 h, root law: 0.00788 um3
growth exponents between these times (atom count): 0.5002, 0.5000, 0.4467, 0.0546
stress at 10 um, 1000 h, erf profile: 96.8 MPa
same stress, atom count: 96.6 MPa
stress in last cell, 1000 h (erf, with reflection, atom count): 247.1, 244.3, 244.3 MPa
root law 1% too high at kappa t/L^2: 0.3188
root law 1% too high at: 4084 h
fraction of final volume then: 0.6308
void length equals line width at: 2318 h
void length ratio for 4 times B, 100 h: 0.5016
surface energy (rough): 1.7 J/m2
void-surface tension, r = width/2: 34.0 MPa
volume change from it: -13.6 %
entry resistance, l = width, at 1000 h: -1.26 %
first growth exponent, l = 20 um, 10-100 h: 0.955
instant elastic opening, order: 1.67 nm
receding void edge: +0.53 %
Omega sigma0/(kT): 0.4517
stress-dependent D, volume factor: 1.0885
stress-dependent D, growth exponent: 0.5000
vacancy formation energy (rough): 1.3 eV
vacancy/elastic storage ratio: 1.2e-12
activation energy (rough): 0.9 eV
stress-free temperature (rough): 623 K
temperature of use: 378 K
tension at use: 408 MPa
kappa at use: 2.64e-15 cm2/s
void length after 10 years of use: 140 nm
every check passed
```
